# Why a narrow electron-positron pair radiates and ionizes like a neutral object: a numerical check

```python
"""Chudakov effect: soft radiation and ionization by a narrow e+ e- pair.

Result under test: the soft-photon pattern R of a pair created by a neutral
parent splits into two leg parts. The azimuthal mean of a part about its leg is
  (1/D) [1 - (1-v^2)/D + v (cos t - v cos t0)/S],
  D = 1 - v cos t,  S^2 = (cos t - v cos t0)^2 + (1-v^2) sin^2 t,
which for v -> 1 is 2/(1-cos t) inside the opening angle t0 and 0 outside.
Photon number: dN = alpha/(4 pi^2) R dOmega dlnomega.
Ionization in a cold electron gas, relative to two independent charges:
  1 - K0(kappa s)/ln(qmax/kappa), s = separation, kappa = omega_p/c.
Symbols: gamma = Lorentz factor of each lepton, v = speed/c, t = photon angle.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.special import k0, k1, j0

alpha = const.fine_structure


def speed(gamma):
    return np.sqrt(1 - 1 / gamma**2)


def direction(theta, phi):
    theta, phi = np.broadcast_arrays(theta, phi)
    return np.stack([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)], axis=-1)


def denominator(n, u, gamma):
    """1 - v n.u, written without cancellation at small angles."""
    v = speed(gamma)
    return 1 / (gamma**2 * (1 + v)) + v * np.sum((n - u)**2, axis=-1) / 2


def pair_numerator(u1, u2, gamma):
    """1 - v^2 u1.u2 without cancellation."""
    return 1 / gamma**2 + speed(gamma)**2 * np.sum((u1 - u2)**2) / 2


def pattern(n, u1, u2, gamma):
    d1, d2 = denominator(n, u1, gamma), denominator(n, u2, gamma)
    return (2 * pair_numerator(u1, u2, gamma) / (d1 * d2)
            - (1 / d1**2 + 1 / d2**2) / gamma**2)


def leg_part(n, u1, u2, gamma):
    d1, d2 = denominator(n, u1, gamma), denominator(n, u2, gamma)
    return (pair_numerator(u1, u2, gamma) / (d1 * d2)
            - 1 / (gamma * d1)**2 + 1 / d1 - 1 / d2)


def amplitude(n, u, gamma):
    """Transverse radiation amplitude of one suddenly created charge."""
    across = u - n * np.sum(n * u, axis=-1)[..., None]
    return speed(gamma) * across / denominator(n, u, gamma)[..., None]


def leg_mean(theta, theta0, gamma):
    """Derived closed form of the azimuthal mean of a leg part."""
    v = speed(gamma)
    slow = 1 / (gamma**2 * (1 + v))
    d = slow + 2 * v * np.sin(theta / 2)**2
    x = (2 * np.sin((theta0 + theta) / 2) * np.sin((theta0 - theta) / 2)
         + slow * np.cos(theta0))
    s = np.hypot(x, np.sin(theta) / gamma)
    return (1 - 1 / (gamma**2 * d) + v * x / s) / d


def isolated(theta, gamma):
    v = speed(gamma)
    d = 1 / (gamma**2 * (1 + v)) + 2 * v * np.sin(theta / 2)**2
    return (v * np.sin(theta) / d)**2


def sphere_number(profile, gamma):
    """Photons per unit ln(omega) from an axially symmetric profile."""
    t = np.geomspace(1e-4 / gamma, np.pi, 200001)
    return alpha / (2 * np.pi) * trapezoid(profile(t) * np.sin(t) * t, np.log(t))


def cusp_number(theta0, gamma):
    eta = 2 * np.arcsinh(gamma * speed(gamma) * np.sin(theta0 / 2))
    return 2 * alpha / np.pi * (eta / np.tanh(eta) - 1)


# ---------- worked pair ----------
energy_gev = 100.0
theta0 = 1e-4
rest_gev = const.m_e * const.c**2 / const.e / 1e9
gamma = energy_gev / rest_gev
v = speed(gamma)
phi = np.linspace(0, 2 * np.pi, 20000, endpoint=False)
leg1 = direction(0.0, 0.0)
leg2 = direction(theta0, 0.0)

# Covariant pattern against the squared transverse amplitude
rng = np.random.default_rng(4)
n_test = direction(theta0 * rng.uniform(0.1, 6, 40), rng.uniform(0, 6.28, 40))
squared = np.sum((amplitude(n_test, leg1, gamma)
                  - amplitude(n_test, leg2, gamma))**2, axis=-1)
assert np.allclose(squared, pattern(n_test, leg1, leg2, gamma), rtol=1e-6)
both = leg_part(n_test, leg1, leg2, gamma) + leg_part(n_test, leg2, leg1, gamma)
assert np.allclose(both, squared, rtol=1e-6)

# Massless legs, wide cone: the step is exact at any angle
wide = 0.7
for t in (0.2, 0.5, 0.9, 2.0):
    mean = np.mean(leg_part(direction(t, phi), leg1, direction(wide, 0.0), np.inf))
    step = 2 / (1 - np.cos(t)) if t < wide else 0.0
    assert abs(mean - step) < 1e-9

print(f"energy per lepton = {energy_gev:.0f} GeV")
print(f"opening angle = {theta0*1e3:.2f} mrad")
print(f"gamma = {gamma:.4e}")
print(f"gamma*theta0 = {gamma*theta0:.3f}")
print("leg mean / isolated charge, at angle/theta0:")
for ratio in (0.2, 0.5, 0.9, 1.0, 1.1, 1.5, 2.0, 5.0):
    t = ratio * theta0
    values = leg_part(direction(t, phi), leg1, leg2, gamma) / isolated(t, gamma)
    formula = leg_mean(t, theta0, gamma) / isolated(t, gamma)
    assert abs(np.mean(values) - formula) < 1e-6
    print(f"  {ratio:.1f}: {formula:.6f}")
    if ratio == 2.0:
        low, high = values.min(), values.max()
assert low < 0 < high
print(f"pointwise range at 2 theta0: {low:.4f} to {high:.4f}")

# Tails outside the cone
far = 20 * theta0
leak = 8 * theta0**2 / (gamma**2 * far**6)
assert abs(leg_mean(far, theta0, gamma) / leak - 1) < 0.03
axis1, axis2 = direction(theta0 / 2, 0.0), direction(theta0 / 2, np.pi)
tail = np.mean(pattern(direction(far, phi), axis1, axis2, gamma))
assert abs(tail / (4 * theta0**2 / far**4) - 1) < 0.02

# Photon numbers per unit ln(omega)
pair_total = 2 * sphere_number(lambda t: leg_mean(t, theta0, gamma), gamma)
assert abs(pair_total / cusp_number(theta0, gamma) - 1) < 1e-5
cone_estimate = 2 * alpha / np.pi * (2 * np.log(gamma * theta0) - 1)
assert abs(cone_estimate / pair_total - 1) < 0.01
free_total = 2 * sphere_number(lambda t: isolated(t, gamma), gamma)
free_formula = alpha / np.pi * (4 / v * np.log(gamma * (1 + v)) - 4)
assert abs(free_total / free_formula - 1) < 1e-5
tight = 0.1 / gamma
dark = 2 * sphere_number(lambda t: leg_mean(t, tight, gamma), gamma)
dark_formula = 2 * alpha / np.pi * (gamma * tight)**2 / 3
assert abs(dark / dark_formula - 1) < 0.01

t_out = np.geomspace(5 * theta0, np.pi, 3001)
n_out = direction(t_out[:, None], np.linspace(0, 2*np.pi, 64, endpoint=False))
weight = alpha / (2 * np.pi) * np.sin(t_out) * t_out
pair_out = trapezoid(weight * np.mean(pattern(n_out, axis1, axis2, gamma), axis=1),
                     np.log(t_out))
free_pattern = sum(np.sum(amplitude(n_out, u, gamma)**2, axis=-1)
                   for u in (axis1, axis2))
free_out = trapezoid(weight * np.mean(free_pattern, axis=1), np.log(t_out))
tail_out = alpha / np.pi / 25
assert abs(pair_out / tail_out - 1) < 0.05
print("photons per unit ln(omega):")
print(f"  pair, all angles = {pair_total:.5e}")
print(f"  cone estimate = {cone_estimate:.5e}")
print(f"  independent charges, all angles = {free_total:.5e}")
print(f"  pair beyond 5 theta0 = {pair_out:.4e}")
print(f"  tail formula beyond 5 theta0 = {tail_out:.4e}")
print(f"  independent beyond 5 theta0 = {free_out:.4e}")
print(f"  suppression beyond 5 theta0 = {pair_out/free_out:.3e}")
print(f"  pair with gamma*theta0 = 0.1: {dark:.4e}")

# Relative phase of the legs accumulated in one formation time
n_far = direction(5 * theta0, 0.0)
phase_far = (abs(denominator(n_far, axis1, gamma) - denominator(n_far, axis2, gamma))
             / denominator(n_far, leg1, gamma))
assert abs(phase_far / (2 / 5) - 1) < 0.02
n_near = direction(0.2 * theta0, np.pi / 2)
phase_near = (denominator(n_near, leg2, gamma)
              / denominator(n_near, leg1, gamma) - 1)
assert phase_near > 2 * np.pi
print(f"formation phase at 5 theta0 = {phase_far:.4f} rad")
print(f"formation phase 0.2 theta0 from a leg = {phase_near:.2f} rad")


# ---------- ionization ----------
def damped_loss(q, damping):
    """Spectral loss integrals for v=c, in units omega_p = c = 1."""
    def eps(w):
        return 1 - 1 / (w * (w + 1j * damping))

    def longitudinal(w):
        return w * (-1 / eps(w)).imag / (q**2 + w**2)

    def transverse(w):
        ksq = q**2 + w**2
        return w * (1 - w**2 / ksq) * (1 / (ksq - w**2 * eps(w))).imag

    edges = [1e-9, 0.01, 0.9, 0.99, 1.0, 1.01, 1.1, 10.0, np.inf]
    return [2 / np.pi * sum(quad(f, a, b, limit=400)[0]
                            for a, b in zip(edges[:-1], edges[1:]))
            for f in (longitudinal, transverse)]


for q in (0.5, 3.0):
    lon, tra = damped_loss(q, 1e-3)
    lon_half, tra_half = damped_loss(q, 5e-4)
    assert abs(lon * (q**2 + 1) - 1) < 5e-3
    assert 0 < tra < 5e-3 * lon
    assert abs(tra_half / tra - 0.5) < 0.02


def field_overlap(s):
    """Real-space overlap of two screened fields, lengths in 1/kappa."""
    x, w = np.polynomial.legendre.leggauss(200)
    x, w = (x + 1) / 2, w / 2
    total = 0.0
    for start in (0.0, np.pi / 2):
        for angle, wa in zip(start + x * np.pi / 2, w * np.pi / 2):
            c = np.cos(angle)
            reach = min(30.0, s / (2 * c)) if c > 0 else 30.0
            r = reach * x**2
            r2 = np.sqrt(r**2 + s**2 - 2 * r * s * c)
            density = k1(r) * k1(r2) * (r - s * c) / r2 + k0(r) * k0(r2)
            total += wa * np.sum(w * 2 * reach * x * r * density)
    return 4 * total / (2 * np.pi)


for s in (0.3, 1.5):
    assert abs(field_overlap(s) / k0(s) - 1) < 1e-4

plasma_ev = 50.0
cut_ev = 1e5
hbarc_ev_nm = const.hbar * const.c / const.e * 1e9
kappa = plasma_ev / hbarc_ev_nm
q_cut = cut_ev / hbarc_ev_nm
log_range = np.log(q_cut / kappa)
exact_range = quad(lambda y: 1 / (1 + kappa**2 * np.exp(-2 * y)),
                   np.log(kappa) - 15, np.log(q_cut))[0]
assert abs(exact_range - log_range) < 1e-5
single_loss = alpha * plasma_ev**2 / hbarc_ev_nm * log_range
print(f"plasma energy = {plasma_ev:.0f} eV")
print(f"momentum cutoff = {cut_ev/1e3:.0f} keV/c")
print(f"screening length c/omega_p = {1/kappa:.4f} nm")
print(f"logarithm L = {log_range:.4f}")
print(f"single-charge loss = {single_loss:.4f} eV/nm")
print(f"distance where s = c/omega_p: {1/(kappa*theta0)/1e3:.2f} um")
print("pair loss / two independent losses, K0 formula:")
for x_um in (0.1, 1.0, 10.0, 40.0, 100.0, 1000.0):
    s = theta0 * x_um * 1e3
    ratio = 1 - k0(kappa * s) / log_range
    print(f"  x = {x_um:.1f} um, s = {s:.2f} nm: {ratio:.4f}")
print("same ratio, integral with finite cutoff:")
for x_um in (0.1, 1.0, 10.0):
    s = theta0 * x_um * 1e3
    top = q_cut * s
    edges = np.concatenate([[0, kappa * s], np.linspace(1, top, 1 + int(top / 3) + 1)])
    cross = sum(quad(lambda u: u * j0(u) / (u**2 + (kappa * s)**2), a, b)[0]
                for a, b in zip(edges[:-1], edges[1:]))
    assert abs(cross - k0(kappa * s)) < 1.0 / top**1.5
    print(f"  x = {x_um:.1f} um: {1 - cross/log_range:.4f}")

print("no test failed")
```

Running it gives:

```
energy per lepton = 100 GeV
opening angle = 0.10 mrad
gamma = 1.9570e+05
gamma*theta0 = 19.570
leg mean / isolated charge, at angle/theta0:
  0.2: 0.999880
  0.5: 0.998839
  0.9: 0.951036
  1.0: 0.511499
  1.1: 0.058401
  1.5: 0.002577
  2.0: 0.000506
  5.0: 0.000009
pointwise range at 2 theta0: -0.9961 to 0.3331
photons per unit ln(omega):
  pair, all angles = 2.30109e-02
  cone estimate = 2.29864e-02
  independent charges, all angles = 1.10357e-01
  pair beyond 5 theta0 = 9.2897e-05
  tail formula beyond 5 theta0 = 9.2913e-05
  independent beyond 5 theta0 = 7.2462e-02
  suppression beyond 5 theta0 = 1.282e-03
  pair with gamma*theta0 = 0.1: 1.5462e-05
formation phase at 5 theta0 = 0.4000 rad
formation phase 0.2 theta0 from a leg = 23.47 rad
plasma energy = 50 eV
momentum cutoff = 100 keV/c
screening length c/omega_p = 3.9465 nm
logarithm L = 7.6009
single-charge loss = 0.7027 eV/nm
distance where s = c/omega_p: 39.47 um
pair loss / two independent losses, K0 formula:
  x = 0.1 um, s = 0.01 nm: 0.1983
  x = 1.0 um, s = 0.10 nm: 0.5011
  x = 10.0 um, s = 1.00 nm: 0.7989
  x = 40.0 um, s = 4.00 nm: 0.9457
  x = 100.0 um, s = 10.00 nm: 0.9921
  x = 1000.0 um, s = 100.00 nm: 1.0000
same ratio, integral with finite cutoff:
  x = 0.1 um: 0.2047
  x = 1.0 um: 0.5012
  x = 10.0 um: 0.7989
no test failed
```
